# Why titania nucleates as rutile on ruthenium dioxide: verification in Python

```python
"""Why TiO2 nucleates as rutile, not anatase, on RuO2 at modest temperature.

Result under test: a coherent rutile nucleus has the lower barrier
  B = (16 pi/3) gamma_ca^3 F / g^2,  F = (2+q)(1-q)^2/4,
  q = cos(contact angle) = (gamma_aS - gamma_cS)/gamma_ca,
although mismatch strain lowers its driving force g.
Symbols: a = disordered TiO2, c = crystal, S = substrate;
gamma = interface energy (J/m2); g = energy released per volume (eV/nm3);
w = coherent strain energy density (GPa).
Lattice and elastic data are rough typical values; interface energies,
crystallization energy and conversion barrier are round model choices.
"""
import itertools
import numpy as np
from scipy.constants import e as charge, k as boltzmann
from scipy.optimize import brentq, minimize, minimize_scalar

UNIT = 1e-18 / charge       # J/m2 -> eV/nm2, and also GPa -> eV/nm3
KB = boltzmann / charge     # eV/K

# ---------- inputs ----------
TIO2 = (4.59, 2.96)         # rutile a, c in angstrom
RUO2 = (4.49, 3.11)
ANAT = (3.78, 9.51)
C11, C12, C13, C33, C44, C66 = 270., 175., 145., 480., 125., 190.  # GPa
T_GROW = 523.0              # K
MU_BULK = 0.03              # eV per TiO2, anatase minus rutile
MU_CRYST = 0.25             # eV per TiO2, disordered minus anatase
G_RA, G_AA = 0.40, 0.30     # rutile/disordered, anatase/disordered
G_RS, G_AS, G_DS = 0.15, 0.50, 0.45  # rutile, anatase, disordered on RuO2
E_CONV, NU = 3.0, 1e13      # eV, 1/s: anatase-to-rutile conversion
vol_r = TIO2[0]**2 * TIO2[1] / 2 / 1000   # nm3 per TiO2
vol_a = ANAT[0]**2 * ANAT[1] / 4 / 1000

# ---------- shared octahedral edges and corners ----------
def rutile_sites(u):
    metal = [(0, 0, 0), (.5, .5, .5)]
    oxygen = [(u, u, 0), (-u, -u, 0), (.5+u, .5-u, .5), (.5-u, .5+u, .5)]
    return metal, oxygen

def anatase_sites(z):
    metal = [(0, 0, 0), (.5, .5, .5), (0, .5, .25), (.5, 0, .75)]
    oxygen = [(x, y, h + s*z) for x, y, h in metal for s in (1, -1)]
    return metal, oxygen

def shared(sites, cell):
    """Bonds of one metal atom; octahedra sharing an edge / a corner."""
    scale = np.array([cell[0], cell[0], cell[1]])
    shifts = np.array(list(itertools.product(range(-3, 4), repeat=3)))
    metal, oxygen = [(np.array(s)[:, None, :] + shifts).reshape(-1, 3)
                     * scale for s in sites]
    near = oxygen[np.linalg.norm(oxygen, axis=1) < 2.2]
    others = metal[np.linalg.norm(metal, axis=1) > 0.1]
    dist = np.linalg.norm(others[:, None] - near[None], axis=2)
    common = (dist < 2.2).sum(axis=1)
    return len(near), int((common == 2).sum()), int((common == 1).sum())

topo_ru = shared(rutile_sites(0.306), RUO2)
topo_r = shared(rutile_sites(0.305), TIO2)
topo_a = shared(anatase_sites(0.208), ANAT)
assert topo_ru == topo_r and topo_r[0] == topo_a[0] == 6
assert topo_a[1] != topo_r[1]

# ---------- mismatch and coherent strain energy ----------
STIFF = np.zeros((6, 6))
STIFF[:3, :3] = [[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]]
STIFF[3, 3] = STIFF[4, 4] = C44
STIFF[5, 5] = C66
PLANES = {"110": ((1, -1, 0), (0, 0, 1)), "100": ((0, 1, 0), (0, 0, 1)),
          "001": ((1, 0, 0), (0, 1, 0)), "101": ((0, 1, 0), (1, 0, -1))}

def voigt(s):
    return np.array([s[0, 0], s[1, 1], s[2, 2],
                     2*s[1, 2], 2*s[0, 2], 2*s[0, 1]])

def frame_and_misfit(plane):
    axes, misfit = [], []
    for index in PLANES[plane]:
        film = np.array(index) * np.array([TIO2[0], TIO2[0], TIO2[1]])
        sub = np.array(index) * np.array([RUO2[0], RUO2[0], RUO2[1]])
        length = np.linalg.norm(film)
        axes.append(film / length)
        misfit.append(np.linalg.norm(sub) / length - 1)
    axes.append(np.cross(axes[0], axes[1]))
    return np.array(axes), np.array(misfit)

def strain_energy(plane, finite=False):
    """Relax the three out-of-plane strains by linear algebra."""
    axes, f = frame_and_misfit(plane)
    if finite:
        f = f + f**2 / 2
    pairs = [(0, 0), (1, 1), (2, 2), (0, 2), (1, 2)]
    basis = np.array([voigt((np.outer(axes[i], axes[j])
                             + np.outer(axes[j], axes[i])) / 2)
                      for i, j in pairs])
    q = basis @ STIFF @ basis.T
    reduced = q[:2, :2] - q[:2, 2:] @ np.linalg.solve(q[2:, 2:], q[2:, :2])
    return 0.5 * f @ reduced @ f

def strain_energy_direct(plane):
    """Minimize over the image of the film normal in a real deformation."""
    axes, f = frame_and_misfit(plane)
    def energy(p):
        image = np.array([[1+f[0], 0, 0], [0, 1+f[1], 0], p])
        deform = image.T @ axes
        v = voigt((deform.T @ deform - np.eye(3)) / 2)
        return 0.5 * v @ STIFF @ v
    return minimize(energy, [0, 0, 1.0], method="BFGS",
                    options={"gtol": 1e-5}).fun

w = {p: strain_energy(p) for p in PLANES}
w_finite = {p: strain_energy(p, True) for p in PLANES}
for p in PLANES:
    assert abs(strain_energy_direct(p) / w_finite[p] - 1) < 1e-4
f_across, f_chain = frame_and_misfit("110")[1]
c_across, c_normal = (C11+C12)/2 + C66, (C11+C12)/2 - C66
w110_closed = (0.5*(C33*f_chain**2 + c_across*f_across**2
                    + 2*C13*f_chain*f_across)
               - (c_normal*f_across + C13*f_chain)**2 / (2*c_across))
assert abs(w110_closed / w["110"] - 1) < 1e-9
bulk_gpa = MU_BULK / vol_r / UNIT
assert w["101"] < bulk_gpa < w["110"]

# ---------- registry with the two basic periods of RuO2(110) ----------
aa, ac = ANAT
FACES = {"101": ((aa, 0), (aa/2, np.hypot(aa, ac)/2)),
         "100": ((aa, 0), (0, ac)), "001": ((aa, 0), (0, aa)),
         "110": ((aa*2**.5, 0), (aa/2**.5, ac/2))}
RUTILE_FACE = ((TIO2[0]*2**.5, 0), (0, TIO2[1]))
max_strain = max(abs(frame_and_misfit("110")[1]))

def best_registry(cell, radius):
    """Largest mean locking over rotation and allowed axial strains."""
    n = np.arange(-25, 26)
    grid = np.array(np.meshgrid(n, n)).reshape(2, -1).T
    points = grid @ np.array(cell)
    points = points[np.linalg.norm(points, axis=1) <= radius]
    angle = np.radians(np.arange(0, 180, 1.0))[:, None]
    cos, sin = np.cos(angle), np.sin(angle)
    k1, k2 = 2*np.pi/(RUO2[0]*2**.5), 2*np.pi/RUO2[1]
    best = 0.0
    for s1, s2 in itertools.product(np.linspace(-1, 1, 7)*max_strain,
                                    repeat=2):
        x, y = points[:, 0]*(1+s1), points[:, 1]*(1+s2)
        lock1 = abs(np.exp(1j*k1*(cos*x - sin*y)).mean(axis=1))
        lock2 = abs(np.exp(1j*k2*(sin*x + cos*y)).mean(axis=1))
        best = max(best, float(((lock1 + lock2)/2).max()))
    return best

reg_a = {r: {k: best_registry(c, r) for k, c in FACES.items()}
         for r in (20.0, 30.0)}
reg_r = {r: best_registry(RUTILE_FACE, r) for r in (20.0, 30.0)}
assert reg_r[30.0] > 0.95 and max(reg_a[30.0].values()) < 0.75

# ---------- nucleation barriers ----------
def barrier(g_ca, g_cs, g_as, drive):
    q = np.clip((g_as - g_cs) / g_ca, -1, 1)
    shape = (2+q) * (1-q)**2 / 4
    return 16*np.pi/3 * (g_ca*UNIT)**3 / drive**2 * shape

def barrier_direct(g_ca, g_cs, g_as, drive):
    """Best cap shape at fixed volume, then the top of the energy hill."""
    def surface(log_t):
        t = np.exp(log_t)                       # cap height / base radius
        area = np.pi*((1+t*t)*g_ca + g_cs - g_as)*UNIT
        return area / (np.pi*t*(3+t*t)/6)**(2/3)
    coef = minimize_scalar(surface, bounds=(-5, 4), method="bounded",
                           options={"xatol": 1e-9}).fun
    hill = minimize_scalar(
        lambda s: -(coef*np.exp(2*s/3) - drive*np.exp(s)),
        bounds=(-12, 4), method="bounded", options={"xatol": 1e-9})
    return -hill.fun, np.exp(hill.x)

drive_a = MU_CRYST / vol_a
drive_free = (MU_CRYST + MU_BULK) / vol_r
drive_r = {p: drive_free - w[p]*UNIT for p in PLANES}
b_a = barrier(G_AA, G_AS, G_DS, drive_a)
b_r = {p: barrier(G_RA, G_RS, G_DS, drive_r[p]) for p in PLANES}
direct_a, size_a = barrier_direct(G_AA, G_AS, G_DS, drive_a)
direct_r, size_r = barrier_direct(G_RA, G_RS, G_DS, drive_r["110"])
assert abs(direct_a/b_a - 1) < 1e-5
assert abs(direct_r/b_r["110"] - 1) < 1e-5
assert all(b < b_a for b in b_r.values())
# Controls: neutral substrate; RuO2 without the interface advantage.
neutral_a = barrier(G_AA, G_DS, G_DS, drive_a)
neutral_r = barrier(G_RA, G_DS, G_DS, drive_free)
no_gain_r = barrier(G_RA, G_AS, G_DS, drive_r["110"])
no_gain_free = barrier(G_RA, G_AS, G_DS, drive_free)
assert neutral_a < neutral_r and b_a < no_gain_free < no_gain_r
threshold = {p: brentq(lambda x: barrier(G_RA, x, G_DS, drive_r[p]) - b_a,
                       G_DS-G_RA+1e-6, G_DS+G_RA-1e-6)
             for p in ("110", "101")}

def worst_gap(plane, error):
    """Smallest anatase-minus-rutile barrier for errors of either sign."""
    gaps = []
    for s in itertools.product((-error, error), repeat=5):
        top_r, top_a, rs, a_s, ds = np.array([G_RA, G_AA, G_RS,
                                              G_AS, G_DS]) + s
        gaps.append(barrier(top_a, a_s, ds, drive_a)
                    - barrier(top_r, rs, ds, drive_r[plane]))
    return min(gaps)

# ---------- film energies at equal amount of TiO2 ----------
bulk_density = MU_BULK / vol_r
gain = (G_AA + G_AS - G_RA - G_RS)*UNIT
h_coh = gain / (w["110"]*UNIT - bulk_density)
h_rel = (G_RA - G_AA)*UNIT / bulk_density
h = np.linspace(0.001, 5, 50000)                # rutile thickness, nm
count = h / vol_r                               # TiO2 units per nm2
film_a = count*MU_BULK + (G_AA + G_AS)*UNIT
film_coh = count*w["110"]*UNIT*vol_r + (G_RA + G_RS)*UNIT
film_rel = np.full_like(h, (G_RA + G_AS)*UNIT)
assert abs(h[film_coh < film_a].max() - h_coh) < 2e-4
assert abs(h[film_rel < film_a].min() - h_rel) < 2e-4
largest_excess = (np.minimum(film_coh, film_rel) - film_a).max() / UNIT
assert (largest_excess < 0) == (h_rel < h_coh)

# ---------- conversion of anatase already formed ----------
t_conv = np.exp(E_CONV/(KB*T_GROW)) / NU
temp_hour = E_CONV / (KB*np.log(NU*3600))

# ---------- output ----------
print(f"Rutile TiO2 a, c: {TIO2[0]}, {TIO2[1]} A (rough)")
print(f"RuO2 a, c: {RUO2[0]}, {RUO2[1]} A (rough)")
print(f"Anatase a, c: {ANAT[0]}, {ANAT[1]} A (rough)")
print(f"C11 C12 C13 C33 C44 C66: {C11:.0f} {C12:.0f} {C13:.0f} "
      f"{C33:.0f} {C44:.0f} {C66:.0f} GPa (rough)")
for name, t in (("RuO2", topo_ru), ("rutile", topo_r), ("anatase", topo_a)):
    print(f"{name}: bonds {t[0]}, shared edges {t[1]}, corners {t[2]}")
for p in PLANES:
    f1, f2 = 100*frame_and_misfit(p)[1]
    print(f"({p}) mismatch {PLANES[p][0]} {f1:+.2f} %, "
          f"{PLANES[p][1]} {f2:+.2f} %")
    print(f"({p}) strain energy {w[p]:.3f} GPa = "
          f"{1000*w[p]*UNIT*vol_r:.1f} meV/TiO2")
print(f"Bulk rutile preference: {1000*MU_BULK:.0f} meV/TiO2 = "
      f"{bulk_gpa:.3f} GPa")
print(f"Registry search strain limit: {100*max_strain:.2f} %")
for r in (20.0, 30.0):
    print(f"Registry, radius {r/10:.0f} nm: rutile {reg_r[r]:.2f}; anatase "
          + ", ".join(f"({k}) {v:.2f}" for k, v in reg_a[r].items()))
print("Registry shift 2 to 3 nm, best anatase: "
      f"{max(reg_a[30.0].values())-max(reg_a[20.0].values()):+.3f}")
print(f"Crystal/disordered: rutile {G_RA:.2f}, anatase {G_AA:.2f} J/m2")
print(f"On RuO2: rutile {G_RS:.2f}, anatase {G_AS:.2f}, "
      f"disordered {G_DS:.2f} J/m2")
print(f"Crystallization energy to anatase: {MU_CRYST:.2f} eV/TiO2")
print(f"Driving force: anatase {drive_a:.2f}, free rutile {drive_free:.2f}, "
      f"(110) {drive_r['110']:.2f}, (101) {drive_r['101']:.2f} eV/nm3")
print(f"cos(angle): rutile {(G_DS-G_RS)/G_RA:.3f}, "
      f"anatase {(G_DS-G_AS)/G_AA:.3f}")
print(f"Anatase barrier on RuO2: {b_a:.2f} eV")
print("Rutile barriers on RuO2: "
      + ", ".join(f"({p}) {b:.2f}" for p, b in b_r.items()) + " eV")
print(f"Nucleus size: anatase {size_a/vol_a:.1f}, "
      f"rutile (110) {size_r/vol_r:.1f} TiO2 units")
print(f"Growth temperature {T_GROW:.0f} K, kT = {1000*KB*T_GROW:.1f} meV")
print("log10 rate ratio rutile/anatase (110): "
      f"{(b_a-b_r['110'])/(KB*T_GROW*np.log(10)):.1f}")
print(f"Neutral substrate: anatase {neutral_a:.2f}, "
      f"rutile {neutral_r:.2f} eV")
print(f"No interface gain: rutile (110) {no_gain_r:.2f}, "
      f"unstrained {no_gain_free:.2f} eV")
print(f"Threshold rutile/RuO2 energy: (110) {threshold['110']:.3f}, "
      f"(101) {threshold['101']:.3f} J/m2")
for err in (0.02, 0.05):
    print(f"Worst barrier gap, all errors {err:.2f} J/m2: (110) "
          f"{worst_gap('110', err):+.2f}, (101) {worst_gap('101', err):+.2f} eV")
print(f"(110) coherent rutile beats anatase below {h_coh:.2f} nm")
print(f"Relaxed rutile beats anatase above {h_rel:.2f} nm")
print(f"Largest rutile-minus-anatase film energy: {largest_excess:+.3f} J/m2")
print(f"Conversion barrier {E_CONV:.1f} eV, attempt rate {NU:.0e} 1/s")
print(f"Anatase conversion time at growth: {t_conv:.1e} s")
print(f"Temperature for conversion in 1 hour: {temp_hour:.0f} K")
print("Green-strain shift of (110) strain energy, same elastic constants: "
      f"{100*(w_finite['110']/w['110']-1):+.1f} %")
alpha_diff, entropy = 5e-6, 0.1                 # 1/K; kB per TiO2
print(f"Thermal mismatch for {alpha_diff:.0e} 1/K: "
      f"{100*alpha_diff*(T_GROW-298):.2f} %")
print(f"Entropy term for {entropy} kB/TiO2: "
      f"{1000*entropy*KB*T_GROW:.1f} meV/TiO2")
thick, eps_r, eps_a, eps_ox = 10.0, 80.0, 40.0, 3.9
print(f"Film {thick:.0f} nm; permittivity rutile {eps_r:.0f}, "
      f"anatase {eps_a:.0f}, SiO2 {eps_ox} (rough)")
print(f"Equivalent oxide: rutile {thick*eps_ox/eps_r:.2f}, "
      f"anatase {thick*eps_ox/eps_a:.2f} nm")
print("PASS")
```

It prints:

```
Rutile TiO2 a, c: 4.59, 2.96 A (rough)
RuO2 a, c: 4.49, 3.11 A (rough)
Anatase a, c: 3.78, 9.51 A (rough)
C11 C12 C13 C33 C44 C66: 270 175 145 480 125 190 GPa (rough)
RuO2: bonds 6, shared edges 2, corners 8
rutile: bonds 6, shared edges 2, corners 8
anatase: bonds 6, shared edges 4, corners 4
(110) mismatch (1, -1, 0) -2.18 %, (0, 0, 1) +5.07 %
(110) strain energy 0.501 GPa = 97.4 meV/TiO2
(100) mismatch (0, 1, 0) -2.18 %, (0, 0, 1) +5.07 %
(100) strain energy 0.497 GPa = 96.8 meV/TiO2
(001) mismatch (1, 0, 0) -2.18 %, (0, 1, 0) -2.18 %
(001) strain energy 0.170 GPa = 33.0 meV/TiO2
(101) mismatch (0, 1, 0) -2.18 %, (1, 0, -1) +0.00 %
(101) strain energy 0.049 GPa = 9.5 meV/TiO2
Bulk rutile preference: 30 meV/TiO2 = 0.154 GPa
Registry search strain limit: 5.07 %
Registry, radius 2 nm: rutile 1.00; anatase (101) 0.14, (100) 0.53, (001) 0.08, (110) 0.12
Registry, radius 3 nm: rutile 1.00; anatase (101) 0.10, (100) 0.52, (001) 0.05, (110) 0.08
Registry shift 2 to 3 nm, best anatase: -0.017
Crystal/disordered: rutile 0.40, anatase 0.30 J/m2
On RuO2: rutile 0.15, anatase 0.50, disordered 0.45 J/m2
Crystallization energy to anatase: 0.25 eV/TiO2
Driving force: anatase 7.36, free rutile 8.98, (110) 5.85, (101) 8.67 eV/nm3
cos(angle): rutile 0.750, anatase -0.167
Anatase barrier on RuO2: 1.27 eV
Rutile barriers on RuO2: (110) 0.33, (100) 0.32, (001) 0.18, (101) 0.15 eV
Nucleus size: anatase 10.1, rutile (110) 3.6 TiO2 units
Growth temperature 523 K, kT = 45.1 meV
log10 rate ratio rutile/anatase (110): 9.1
Neutral substrate: anatase 1.02, rutile 1.62 eV
No interface gain: rutile (110) 4.51, unstrained 1.92 eV
Threshold rutile/RuO2 energy: (110) 0.257, (101) 0.378 J/m2
Worst barrier gap, all errors 0.02 J/m2: (110) +0.21, (101) +0.65 eV
Worst barrier gap, all errors 0.05 J/m2: (110) -1.28, (101) -0.17 eV
(110) coherent rutile beats anatase below 0.72 nm
Relaxed rutile beats anatase above 0.65 nm
Largest rutile-minus-anatase film energy: -0.008 J/m2
Conversion barrier 3.0 eV, attempt rate 1e+13 1/s
Anatase conversion time at growth: 8.1e+15 s
Temperature for conversion in 1 hour: 913 K
Green-strain shift of (110) strain energy, same elastic constants: +4.8 %
Thermal mismatch for 5e-06 1/K: 0.11 %
Entropy term for 0.1 kB/TiO2: 4.5 meV/TiO2
Film 10 nm; permittivity rutile 80, anatase 40, SiO2 3.9 (rough)
Equivalent oxide: rutile 0.49, anatase 0.97 nm
PASS
```
